**Oxygen solubility minimum beside an oxide**

For a dilute solution saturated with MmOn, the program tests the minimum at $x_*=m/(n|\epsilon|-m\epsilon_{MM})$. Here $x$ is the solute mole fraction, $\epsilon<0$ is the oxygen–solute interaction coefficient and $\epsilon_{MM}$ is the solute self-interaction coefficient. The program differentiates a ternary regular-solution free energy, solves for saturation and asserts agreement with the formula to within 0.2 percent for three oxide stoichiometries. It also asserts the curvature and stability relations, the fall of oxygen activity along the example's saturation curve, and the shift caused by a quadratic term. For rough parameters of aluminium in liquid iron at 1873 K, the regular-solution minimum of the oxygen mole fraction lies at 0.255 mass percent aluminium, where the oxygen content is 1.52 mass ppm. An explicit associate model with the same initial interaction slope puts the minimum at 0.75 mass percent aluminium. The output thus shows that dilution alone does not secure the simple formula: the activity coefficient must also follow the linear law up to the minimum.

## Verification by program

```python
"""Oxygen solubility minimum beside a pure oxide MmOn.

Result under test: for ln f_O = eps*x and ln f_M = eps_MM*x + eps*y,
with eps < 0, dissolved oxygen y is minimal at
    x_min = m / (n*abs(eps) - m*eps_MM),
which reduces to -m/(n*eps) when solute self-interaction is negligible.
x, y: mole fractions of solute M and oxygen; S: solvent.
f_M, f_O: Henrian activity coefficients; K = (f_M*x)^m * (f_O*y)^n.
eps, eps_MM, eps_OO: dimensionless first-order interaction coefficients.
The reference calculation differentiates a ternary free energy numerically.
An associate model tests the limits of a linear activity coefficient.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq, minimize_scalar


def minimum_log(function, low, high):
    """Location and value of a minimum searched on a logarithmic axis."""
    result = minimize_scalar(lambda u: function(np.exp(u)),
                             bounds=(np.log(low), np.log(high)),
                             method="bounded", options={"xatol": 1e-9})
    assert result.success
    return np.exp(result.x), result.fun


class RegularSolution:
    """Ternary regular solution; amounts are ordered S, M, O."""

    def __init__(self, eps, eps_mm, eps_oo):
        self.a_sm = -eps_mm / 2
        self.a_so = -eps_oo / 2
        self.a_mo = eps + self.a_sm + self.a_so

    def free_energy(self, amount):
        total = amount.sum()
        s, m, o = amount
        mixing = np.sum(amount * np.log(amount / total))
        excess = (self.a_sm*s*m + self.a_so*s*o + self.a_mo*m*o) / total
        return mixing + excess

    def log_activities(self, x, y):
        """Henrian ln activities by complex-step differentiation."""
        values = []
        for index, reference in ((1, self.a_sm), (2, self.a_so)):
            amount = np.array([1 - x - y, x, y], dtype=complex)
            amount[index] += 1e-30j
            potential = self.free_energy(amount).imag / 1e-30
            values.append(potential - reference)
        return values

    def log_oxygen(self, x, m, n, log_k):
        def mismatch(log_y):
            log_m, log_o = self.log_activities(x, np.exp(log_y))
            return m*log_m + n*log_o - log_k
        return brentq(mismatch, -40, np.log(2e-3), xtol=1e-13)


# Rough inputs for aluminium and oxygen in liquid iron; tabulated eps varies widely.
temperature = 1873.0
eps, eps_mm, eps_oo = -130.0, 5.0, -10.0
m, n = 2, 3
dissolution_ev = 7.9
enthalpy_ev = 12.7
mass_fe, mass_al, mass_o = 55.85, 26.98, 16.00
hercynite_oxygen_percent = 0.05
kt_ev = boltzmann * temperature / charge
log_k = -dissolution_ev / kt_ev
x0 = -m / (n * eps)
x_corrected = m / (-n * eps - m * eps_mm)


def mass_percent_al(x):
    return 100*x*mass_al / (x*mass_al + (1-x)*mass_fe)


def mass_ppm_o(x, y):
    return 1e6*y*mass_o / (x*mass_al + y*mass_o + (1-x-y)*mass_fe)


# Full free energy: several stoichiometries, with and without self-interaction.
for mm, nn in ((2, 3), (1, 2), (1, 1)):
    for self_term in (0.0, eps_mm):
        model = RegularSolution(eps, self_term, eps_oo)
        expected = mm / (-nn*eps - mm*self_term)
        test_log_k = mm*np.log(expected) + nn*np.log(1e-6) - mm
        found, _ = minimum_log(
            lambda x: model.log_oxygen(x, mm, nn, test_log_k), 5e-4, 0.03)
        # Remaining difference comes from finite-concentration terms.
        assert abs(found/expected - 1) < 2e-3

plain = RegularSolution(eps, 0.0, eps_oo)
_, plain_log_y = minimum_log(
    lambda x: plain.log_oxygen(x, m, n, log_k), 5e-4, 0.03)
y_formula = np.exp(log_k/n) * (np.e*n*abs(eps)/m)**(m/n)
assert abs(np.exp(plain_log_y)/y_formula - 1) < 2e-3
no_interaction = RegularSolution(0.0, 0.0, 0.0)
ideal_y = np.exp(no_interaction.log_oxygen(x0, m, n, log_k))
enhancement = np.exp(plain_log_y) / ideal_y
assert abs(enhancement/np.exp(m/n) - 1) < 2e-3

alloy = RegularSolution(eps, eps_mm, eps_oo)
x_full, log_y_full = minimum_log(
    lambda x: alloy.log_oxygen(x, m, n, log_k), 5e-4, 0.03)
y_full = np.exp(log_y_full)
rise = {}
for ratio in (0.5, 2.0):
    rise[ratio] = np.exp(alloy.log_oxygen(ratio*x_full, m, n, log_k)
                         - log_y_full)
    law = np.exp((m/n)*(ratio - 1 - np.log(ratio)))
    assert abs(rise[ratio]/law - 1) < 5e-3

# Oxygen activity decreases even where dissolved oxygen increases.
grid = np.geomspace(1e-3, 0.03, 35)
oxygen = np.array([np.exp(alloy.log_oxygen(x, m, n, log_k)) for x in grid])
activity = np.array([np.exp(alloy.log_activities(x, y)[1])
                     for x, y in zip(grid, oxygen)])
assert np.all(np.diff(activity) < 0)
assert oxygen[0] > oxygen.min() and oxygen[-1] > oxygen.min()
repulsive = RegularSolution(-eps, 0.0, eps_oo)
repulsive_y = [repulsive.log_oxygen(x, m, n, log_k) for x in grid]
assert np.all(np.diff(repulsive_y) < 0)

# Dilute equations at oxygen contents large enough to test stability.
y_critical = n / (m*abs(eps))


def saturation_function(x, y):
    return m*(np.log(x) + eps*y) + n*(np.log(y) + eps*x)


_, negative_max = minimum_log(
    lambda y: -saturation_function(x0, y), 1e-5, 0.2)
log_k_max = -(m+n) + m*np.log(x0) + n*np.log(y_critical)
assert abs(-negative_max - log_k_max) < 1e-9
high_log_k = log_k_max + np.log(0.5)


def branch(x, upper=False):
    limits = ((y_critical, 20*y_critical) if upper else (1e-9, y_critical))
    return brentq(lambda y: saturation_function(x, y) - high_log_k,
                  *limits, xtol=1e-14)


high_x, stable_y = minimum_log(branch, 0.6*x0, 1.6*x0)
assert abs(high_x/x0 - 1) < 1e-5
unstable_y = branch(x0, upper=True)


def dilute_energy(x, y):
    return x*np.log(x)-x + y*np.log(y)-y + eps*x*y


def hessian_determinant(x, y):
    hx, hy = x*1e-3, y*1e-3
    g = dilute_energy
    xx = (g(x+hx, y)-2*g(x, y)+g(x-hx, y))/hx**2
    yy = (g(x, y+hy)-2*g(x, y)+g(x, y-hy))/hy**2
    xy = (g(x+hx, y+hy)-g(x+hx, y-hy)
          - g(x-hx, y+hy)+g(x-hx, y-hy))/(4*hx*hy)
    return xx*yy - xy**2


slope_factor = n/stable_y + m*eps
determinant = hessian_determinant(x0, stable_y)
assert determinant > 0
assert abs(determinant/(abs(eps)*slope_factor/m) - 1) < 1e-3
assert hessian_determinant(x0, unstable_y) < 0
step = x0*1e-3
curvature = (branch(x0+step)-2*branch(x0)+branch(x0-step))/step**2
assert abs(curvature/(m/(x0**2*slope_factor)) - 1) < 1e-3
assert branch(x0+step, True) < unstable_y
assert branch(x0-step, True) < unstable_y

# A quadratic contribution to ln f_O shifts the minimum.
q = 0.1
rho = q*abs(eps)/(2*x0)
x_quadratic, _ = minimum_log(
    lambda x: (log_k-m*np.log(x))/n - eps*x - rho*x*x,
    0.3*x0, 2*x0)
assert abs(x_quadratic/(2*x0/(1+np.sqrt(1-4*q))) - 1) < 1e-5

# Explicit M + O = MO association has the same initial interaction slope.
association = -eps
total_m, total_o = 1e-6, 1e-9
free_o = brentq(lambda w: w + association*total_m*w/(1+association*w)
                - total_o, 0, total_o, xtol=1e-25, rtol=1e-14)
initial_slope = np.log(free_o/total_o)/total_m
assert abs(initial_slope/eps - 1) < 1e-3


def associate_totals(free_m, mm, nn, log_constant):
    oxygen_free = np.exp((log_constant-mm*np.log(free_m))/nn)
    complex_mo = association*free_m*oxygen_free
    return free_m+complex_mo, oxygen_free+complex_mo


free_m_min, associate_y = minimum_log(
    lambda u: associate_totals(u, m, n, log_k)[1], 1e-4, 0.2)
associate_x, _ = associate_totals(free_m_min, m, n, log_k)
# Oxygen bound in associates slightly changes the total solute fraction.
assert abs(associate_x/(m/((n-m)*association)) - 1) < 2e-3
equal_case = [associate_totals(u, 1, 1, np.log(1e-10))[1]
              for u in np.geomspace(1e-4, 0.1, 40)]
assert np.all(np.diff(equal_case) < 0)

print("WORKED EXAMPLE: liquid iron, aluminium and alumina; rough inputs")
print(f"Temperature: {temperature:.0f} K; kT: {kt_ev:.5f} eV")
print(f"Oxide stoichiometry: m = {m}, n = {n}")
print(f"eps: {eps:.1f}; eps_AlAl: {eps_mm:.1f}; eps_OO: {eps_oo:.1f} (dimensionless)")
print(f"Dissolution free energy: {dissolution_ev:.2f} eV per Al2O3")
print(f"Atomic masses Fe, Al, O: {mass_fe:.2f}, {mass_al:.2f}, {mass_o:.2f} g/mol")
print(f"ln K: {log_k:.4f}; K: {np.exp(log_k):.4e} (dimensionless)")
print(f"Simple minimum x0: {x0:.6f} mole fraction")
print(f"Simple minimum: {mass_percent_al(x0):.4f} mass percent Al")
print(f"Simple oxygen minimum: {y_formula:.4e} mole fraction")
print(f"Simple oxygen minimum: {mass_ppm_o(x0, y_formula):.3f} mass ppm O")
print(f"Oxygen enhancement over no interaction at x0: {enhancement:.4f}")
print(f"Minimum with self-interaction: {x_corrected:.6f} mole fraction")
print(f"Full free-energy minimum: {x_full:.6f} mole fraction")
print(f"Full minimum: {mass_percent_al(x_full):.4f} mass percent Al")
print(f"Full oxygen minimum: {y_full:.4e} mole fraction")
print(f"Full oxygen minimum: {mass_ppm_o(x_full, y_full):.3f} mass ppm O")
print(f"Oxygen rise at half and twice x_min: {rise[0.5]:.4f}, {rise[2.0]:.4f}")
print("SATURATION LINE: x_Al, mass percent Al, mass ppm O, oxygen activity")
for x in (0.001, 0.002, 0.005, 0.010, 0.020):
    y = np.exp(alloy.log_oxygen(x, m, n, log_k))
    h_o = np.exp(alloy.log_activities(x, y)[1])
    print(f"  {x:.3f}, {mass_percent_al(x):.4f}, {mass_ppm_o(x,y):.3f}, {h_o:.4e}")
print("SIZES OF NEGLECTED EFFECTS")
print(f"Self-interaction shift: {100*(x_corrected/x0-1):.2f} percent of x0")
print(f"Finite-concentration shift: {100*(x_full/x_corrected-1):.3f} percent")
print(f"Quadratic test: q = {q:.2f}, rho = {rho:.1f} (dimensionless)")
print(f"Quadratic minimum / x0: {x_quadratic/x0:.4f}")
print(f"Associate-model initial slope: {initial_slope:.3f} (dimensionless)")
print(f"Associate minimum: {associate_x:.6f} mole fraction; ratio to x0: {associate_x/x0:.3f}")
print(f"Associate minimum: {mass_percent_al(associate_x):.4f} mass percent Al")
print(f"Associate oxygen minimum: {mass_ppm_o(associate_x,associate_y):.3f} mass ppm O")
print(f"K_max for the dilute stationary point without self-interaction: {np.exp(log_k_max):.4e}")
for factor in (0.8, 1.2):
    changed_x = -m/(n*eps*factor)
    print(f"eps times {factor:.1f}: minimum {mass_percent_al(changed_x):.4f} mass percent Al")
print(f"Rough dissolution enthalpy: {enthalpy_ev:.1f} eV per Al2O3")
for change in (-50, 50):
    new_t = temperature + change
    new_eps = eps*temperature/new_t
    new_log_k = log_k - enthalpy_ev*charge/boltzmann*(1/new_t-1/temperature)
    new_model = RegularSolution(new_eps, eps_mm*temperature/new_t,
                                eps_oo*temperature/new_t)
    new_x, new_log_y = minimum_log(
        lambda x: new_model.log_oxygen(x, m, n, new_log_k), 5e-4, 0.03)
    print(f"At {new_t:.0f} K, coefficients as 1/T: {mass_percent_al(new_x):.4f} mass percent Al, "
          f"{mass_ppm_o(new_x,np.exp(new_log_y)):.3f} mass ppm O")
hercynite_h = (hercynite_oxygen_percent/mass_o) / (100/mass_fe)
oxygen_h = np.exp(alloy.log_activities(x_full, y_full)[1])
hercynite_al = np.exp((log_k-n*np.log(hercynite_h))/m)
assert oxygen_h < hercynite_h and x_full > hercynite_al
print(f"Rough hercynite threshold: {hercynite_oxygen_percent:.2f} mass percent O activity")
print(f"Oxygen activity at minimum / hercynite threshold: {oxygen_h/hercynite_h:.3e}")
print(f"Al activity at hercynite boundary: {hercynite_al:.3e} (mole-fraction scale)")
print("success")
```

Printed output:

```
WORKED EXAMPLE: liquid iron, aluminium and alumina; rough inputs
Temperature: 1873 K; kT: 0.16140 eV
Oxide stoichiometry: m = 2, n = 3
eps: -130.0; eps_AlAl: 5.0; eps_OO: -10.0 (dimensionless)
Dissolution free energy: 7.90 eV per Al2O3
Atomic masses Fe, Al, O: 55.85, 26.98, 16.00 g/mol
ln K: -48.9459; K: 5.5343e-22 (dimensionless)
Simple minimum x0: 0.005128 mole fraction
Simple minimum: 0.2484 mass percent Al
Simple oxygen minimum: 5.3774e-06 mole fraction
Simple oxygen minimum: 1.545 mass ppm O
Oxygen enhancement over no interaction at x0: 1.9487
Minimum with self-interaction: 0.005263 mole fraction
Full free-energy minimum: 0.005261 mole fraction
Full minimum: 0.2549 mass percent Al
Full oxygen minimum: 5.2884e-06 mole fraction
Full oxygen minimum: 1.519 mass ppm O
Oxygen rise at half and twice x_min: 1.1375, 1.2273
SATURATION LINE: x_Al, mass percent Al, mass ppm O, oxygen activity
  0.001, 0.0483, 2.674, 8.1895e-06
  0.002, 0.0967, 1.912, 5.1407e-06
  0.005, 0.2422, 1.520, 2.7628e-06
  0.010, 0.4856, 1.810, 1.7121e-06
  0.020, 0.9763, 4.075, 1.0444e-06
SIZES OF NEGLECTED EFFECTS
Self-interaction shift: 2.63 percent of x0
Finite-concentration shift: -0.034 percent
Quadratic test: q = 0.10, rho = 1267.5 (dimensionless)
Quadratic minimum / x0: 1.1270
Associate-model initial slope: -129.992 (dimensionless)
Associate minimum: 0.015387 mole fraction; ratio to x0: 3.001
Associate minimum: 0.7493 mass percent Al
Associate oxygen minimum: 1.150 mass ppm O
K_max for the dilute stationary point without self-interaction: 2.7221e-13
eps times 0.8: minimum 0.3107 mass percent Al
eps times 1.2: minimum 0.2069 mass percent Al
Rough dissolution enthalpy: 12.7 eV per Al2O3
At 1823 K, coefficients as 1/T: 0.2480 mass percent Al, 0.753 mass ppm O
At 1923 K, coefficients as 1/T: 0.2617 mass percent Al, 2.954 mass ppm O
Rough hercynite threshold: 0.05 mass percent O activity
Oxygen activity at minimum / hercynite threshold: 1.529e-03
Al activity at hercynite boundary: 3.226e-07 (mole-fraction scale)
success
```
